# Ultrathin Oxide Thickness on Silicon from the Ratio of Photoelectron Peaks

An oxidized silicon surface gives an oxide-to-substrate Si 2p area ratio of 0.75. If the film is treated as too thin to attenuate anything, this reading means 2.32 nm of oxide. If attenuation is included, the same reading means 1.69 nm. Both the oxide signal and the substrate signal are weakened by the film, so why do the two losses not cancel, and why does the correction go downwards?

## 1. One electron, one straight path

Silicon atoms in the oxide and in the crystal emit 2p electrons at slightly different kinetic energies, so their peaks can be separated. An electron that loses energy on its way out leaves its peak. Let the loss probability per unit path be $1/\lambda$, the same everywhere in a layer. The probability $P(s)$ of still being in the peak after a path $s$ obeys

$$\frac{dP}{ds}=-\frac{P}{\lambda},\qquad P(0)=1,\qquad P(s)=e^{-s/\lambda}.$$

Let $\theta$ be the emission angle measured from the surface normal. An electron from depth $z$ travels $s=z/\cos\theta$, so it survives with probability $e^{-z/(\lambda\cos\theta)}$. I write

$$\ell=\lambda\cos\theta$$

for the escape depth. Lengths are in nm and energies in eV. For now the paths are straight, the interface is flat and sharp, and the analyser accepts a narrow cone.

A bulk sample supplies the scale of each signal. With $n$ silicon atoms per volume, a yield $Y$ counted in the peak per atom, and a constant $K$ for X-ray flux, viewed area and analyser,

$$I^\infty=KnY\int_0^\infty e^{-z/\ell}\,dz=KnY\lambda\cos\theta .$$

Let $\lambda$ refer to the oxide and $\lambda_{\rm Si}$ to silicon. The ratio of the two bulk signals in the same geometry is

$$R_0=\frac{I^\infty_{\rm ox}}{I^\infty_{\rm Si}}=\frac{n_{\rm ox}Y_{\rm ox}\lambda}{n_{\rm Si}Y_{\rm Si}\lambda_{\rm Si}} .$$

The factor $K\cos\theta$ has cancelled, so in this model $R_0$ does not depend on angle.

## 2. A transparent film

Take a film of thickness $d\ll\ell$. Every oxide atom is seen fully, and the substrate shines through undiminished:

$$I_{\rm ox}\approx Kn_{\rm ox}Y_{\rm ox}d=I^\infty_{\rm ox}\frac d\ell,\qquad I_{\rm Si}\approx I^\infty_{\rm Si}.$$

The measured ratio $R=I_{\rm ox}/I_{\rm Si}$ is then $R_0d/\ell$, so $d\approx\ell R/R_0$.

For the example I take rough typical values for thin SiO$_2$ on Si(001) under Al K$\alpha$ radiation: $\lambda=3.4$ nm, $R_0=0.9$ and $\theta=35^\circ$. Then $\ell=3.4\times0.8192=2.785$ nm and $R/R_0=0.75/0.9=0.8333$, which gives $d\approx2.32$ nm. This is not small compared with $\ell$, so the estimate contradicts its own assumption.

## 3. A film of any thickness

Now let the film attenuate. Its own signal comes from depths between 0 and $d$:

$$I_{\rm ox}=Kn_{\rm ox}Y_{\rm ox}\int_0^d e^{-z/\ell}dz=I^\infty_{\rm ox}\left(1-e^{-d/\ell}\right).$$

Every substrate electron must cross the whole film. If its attenuation length in the oxide is also $\lambda$, then

$$I_{\rm Si}=I^\infty_{\rm Si}e^{-d/\ell}.$$

The attenuation length inside silicon is free to differ, because it sits in $I^\infty_{\rm Si}$. Dividing, with $x=d/\ell$,

$$\frac R{R_0}=\frac{1-e^{-x}}{e^{-x}}=e^x-1 .$$

The right side rises steadily from zero, so each ratio belongs to one thickness. Adding 1 and taking the logarithm gives

$$\boxed{d=\lambda\cos\theta\,\ln\left(1+\frac R{R_0}\right)}.$$

For the example, $d=2.785\times\ln1.8333=2.785\times0.6061=1.69$ nm, or 16.9 Å.

The opening question can now be answered by expanding the two attenuation factors separately:

$$\frac R{R_0}=x\left(1-\frac x2+\dots\right)(1+x+\dots)=x+\frac{x^2}{2}+\dots$$

The first bracket is the oxide's self-attenuation. Its atoms lie on average halfway down the film, so they lose $x/2$. The second bracket comes from the substrate, whose electrons all cross the full film and lose $x$. The substrate loss wins and raises the ratio. A linear reading mistakes this rise for extra oxide.

**Limits.** For small $x$, $\ln(1+R/R_0)\approx R/R_0$ and the transparent film returns. For a thick film, $d\approx\ell\ln(R/R_0)$: the oxide signal has saturated, and the thickness is read from the fading substrate. At the example's settings, films of 1, 2, 4 and 8 nm give $R=0.39$, 0.95, 2.9 and 15. The surviving substrate fraction drops from 70% at 1 nm to 5.7% at 8 nm, so noise and background subtraction in the small peak matter more and more.

**A contamination layer.** A carbon layer of thickness $c$ multiplies both signals by $e^{-c/(\lambda_c\cos\theta)}$, if its attenuation length $\lambda_c$ is the same for both. The factor cancels in $R$.

**Numerical test.** The signals were also summed over slices of thickness $h=0.0005$ nm, each passing a fraction $1-h/(\lambda\cos\theta)$, without using the exponential law. With 0.5 nm of contamination, films of 0.5, 1.7 and 5 nm at $0^\circ$, $35^\circ$ and $60^\circ$ were recovered with a largest relative error of $1.5\times10^{-4}$. The slice width explains this size: $-\ln(1-a)=a+a^2/2+\dots$ with $a=h/(\lambda\cos\theta)$ overstates the attenuation by the fraction $a/2$, which is $1.5\times10^{-4}$ at $60^\circ$.

## 4. What must be known well

Differentiate the result at fixed $\lambda$, $\theta$ and $R_0$:

$$\frac{\partial d}{\partial\ln R}=\ell\,\frac{R/R_0}{1+R/R_0}=\ell\left(1-e^{-x}\right).$$

For the example this is $2.785\times(1-0.5455)=1.27$ nm, so a 5% error in $R$ moves $d$ by 0.06 nm. An error in $R_0$ acts with the opposite sign. A 10% error in $\lambda$ at fixed $R_0$ moves $d$ by 10%, or 0.17 nm.

The reference ratio deserves suspicion. The atom densities are 22.05 nm$^{-3}$ in oxide of density 2.2 g/cm$^3$ and 49.94 nm$^{-3}$ in silicon. With $\lambda_{\rm Si}=2.9$ nm and equal yields, section 1 gives

$$R_0=\frac{22.05\times3.4}{49.94\times2.9}=0.518,$$

well below 0.9. The same reading would then mean 2.49 nm, which is 48% more than 1.69 nm. To reach 0.9 the yield ratio $Y_{\rm ox}/Y_{\rm Si}$ would have to be 1.74, if the densities and attenuation lengths are right. Nothing in this model explains such a factor. The practical conclusion is to measure $R_0$ with the same peak fitting and geometry as the film.

There is a way to do this without a bulk oxide. Adding the two normalized signals of section 3 eliminates the thickness:

$$\frac{I_{\rm ox}}{I^\infty_{\rm ox}}+\frac{I_{\rm Si}}{I^\infty_{\rm Si}}=1
\quad\Longrightarrow\quad I_{\rm ox}=I^\infty_{\rm ox}-R_0I_{\rm Si}.$$

For films of several thicknesses, measured at fixed angle and flux with equal contamination, $I_{\rm ox}$ plotted against $I_{\rm Si}$ is a straight line of slope $-R_0$, provided the interface is sharp. Section 6 shows how suboxide changes the slope. Tilting one very thin film is less useful: there $R\approx R_0d/(\lambda\cos\theta)$ at every angle at which the film stays thin, and the data fix the product $R_0d/\lambda$ alone.

## 5. Unequal attenuation lengths

Let the oxide signal have length $\lambda$ in the film and the substrate signal $\lambda(1+\varepsilon)$. Keeping $x=d/(\lambda\cos\theta)$,

$$\frac R{R_0}=e^{x/(1+\varepsilon)}\left(1-e^{-x}\right)\approx e^x(1-\varepsilon x)(1-e^{-x})=(e^x-1)(1-\varepsilon x).$$

The formula then returns

$$x_{\rm app}=\ln\left[e^x-\varepsilon x(e^x-1)\right]\approx x-\varepsilon x(1-e^{-x}),$$

so to first order in $\varepsilon$ the thickness error is

$$d_{\rm app}-d\approx-\varepsilon d(1-e^{-x}).$$

It vanishes for $\varepsilon=0$, and its relative size vanishes for a very thin film, where the substrate is hardly attenuated.

With 1486.6 eV photons and rough binding energies of 99.5 eV (silicon) and 103.5 eV (oxide), the two Si 2p electrons have 1387.1 and 1383.1 eV. If the length grows roughly as energy to the power 0.75, then $\varepsilon=0.22\%$ and the error is $-0.002$ nm. Equal lengths are a good assumption for this pair of peaks.

They are a poor one for O 1s against Si 2p. With a binding energy of 533 eV, the O 1s electron has 953.6 eV, and the same power law gives it 2.57 nm in the oxide. Here $R_0$ must be the bulk ratio for this new pair. For a true thickness of 1.70 nm, the formula returns 1.48 nm with the O 1s length and 1.96 nm with the Si 2p length, errors of $-13\%$ and $+15\%$. Each choice is right in one limit. A thin film has $R/R_0\approx d/(\lambda_{\rm O}\cos\theta)$, which calls for the O 1s length $\lambda_{\rm O}$; a thick one has $R/R_0\approx e^{d/(\lambda_{\rm s}\cos\theta)}$, which calls for the substrate length $\lambda_{\rm s}$. In between, the unequal-length equation should be solved numerically for $d$. For this pair a contamination layer no longer cancels. With clean references, 0.5 nm of carbon with a length of 3.5 nm for Si 2p, scaled by the same power law for O 1s, lowers $R$ by about 5.5% and the result by about 0.075 nm.

## 6. Films that are not flat or sharp

**Varying thickness.** Let $\langle\cdot\rangle$ be an average over the surface, without shadowing. The normalized signals are $1-\langle e^{-x}\rangle$ and $\langle e^{-x}\rangle$, hence

$$1+\frac R{R_0}=\frac1{\langle e^{-x}\rangle},\qquad x_{\rm app}=-\ln\langle e^{-x}\rangle .$$

Write $x=\bar x+\delta$ with $\langle\delta\rangle=0$. Then $\langle e^{-x}\rangle\approx e^{-\bar x}(1+\langle\delta^2\rangle/2)$. For an rms thickness spread $s\ll\ell$,

$$d_{\rm app}\approx\bar d-\frac{s^2}{2\ell}.$$

Thin places let through more substrate signal than thick places remove. For $s=0.2$ nm the shift is $-0.007$ nm.

**Suboxides.** Between crystal and oxide lie silicon atoms bonded to fewer than four oxygens. Suppose a sheet of $N$ such atoms per area is counted as oxide, with the oxide's yield, and that the sheet itself attenuates nothing. It emits $KNY_{\rm ox}e^{-x}$ through the film. Dividing by $I^\infty_{\rm ox}=Kn_{\rm ox}Y_{\rm ox}\ell$ and by the substrate factor $e^{-x}$,

$$\frac R{R_0}=e^x-1+\frac t\ell,\qquad t=\frac N{n_{\rm ox}},\qquad d_{\rm app}=\ell\ln\left(e^x+\frac t\ell\right).$$

One atomic layer of Si(001) holds 6.78 atoms per nm$^2$, so $t=6.78/22.05=0.307$ nm. Counting it raises the example from 1.69 nm by 0.16 nm, about 10%. This is largely a question of definition: a quoted thickness should say where the suboxide signal went.

That shift assumes a known $R_0$. In the straight-line plot of section 4, the same sheet on every film adds $I^\infty_{\rm ox}(t/\ell)e^{-x}$ to the oxide signal. The line stays straight, but its slope becomes $-R_0(1-t/\ell)$, here $-0.80$ instead of $-0.90$. If this smaller value is used as the reference ratio, the formula returns $d-\ell\ln(1-t/\ell)$, and the shift grows to 0.33 nm. These numbers belong to a sheet that attenuates nothing. A real layer also weakens the substrate signal, by a factor $e^{-a}$ say. If it attenuates like one layer spacing of silicon (0.136 nm), the slope is $-0.85$; if it attenuates like 0.307 nm of oxide, the slope stays $-0.90$. In both cases the shift with the slope as reference is about 0.3 nm. With the suboxide signal separated out, the slope is $-R_0e^{a}$, here $-0.95$ to about $-1.0$. This is not the bulk ratio, but used as the reference for an $R$ that also excludes the suboxide, it returns the oxide thickness $d$, because $e^{a}$ cancels. The suboxide signal should therefore be separated in both the slope and the ratio.

## 7. Paths that are not straight

Electrons are also deflected without losing energy. As a simple model, let all deflections be isotropic, with a rough mean free path $\lambda_{\rm tr}=25$ nm, and let energy losses have $\lambda_{\rm in}=3.8$ nm, in oxide and silicon alike. The collision length $\lambda_t$ and the elastic fraction $\omega$ of collisions are

$$\frac1{\lambda_t}=\frac1{\lambda_{\rm in}}+\frac1{\lambda_{\rm tr}},\qquad
\omega=\frac{\lambda_{\rm in}}{\lambda_{\rm in}+\lambda_{\rm tr}}=0.132 .$$

Measure depth as $\tau=z/\lambda_t$, and let $S(\tau)$ be the relative chance that an electron released isotropically at $\tau$ leaves at angle $\theta$ within its peak. It may escape without a collision, with weight $e^{-\tau/\cos\theta}$. Otherwise it first collides at some $\tau'$. Averaged over isotropic directions with cosine $m$, the density of first-collision depths is $\frac12\int_0^1e^{-|\tau-\tau'|/m}\,dm/m=\frac12E_1(|\tau-\tau'|)$, which defines $E_1$. A fraction $\omega$ of the collisions releases the electron isotropically again, so

$$S(\tau)=e^{-\tau/\cos\theta}+\frac\omega2\int_0^\infty E_1(|\tau-\tau'|)S(\tau')\,d\tau' .$$

Let $G(d)=\int_{d/\lambda_t}^\infty S\,d\tau$ be the response from below depth $d$. The normalized signals are $1-G(d)/G(0)$ and $G(d)/G(0)$, so $1+R/R_0=G(0)/G(d)$. The thickness formula keeps its form if its length is defined as

$$L=\frac d{\cos\theta\,\ln[G(0)/G(d)]} .$$

With $\omega=0$, $G(d)/G(0)=e^{-d/(\lambda_{\rm in}\cos\theta)}$ and $L=\lambda_{\rm in}$, as it should be. With scattering, $L$ is an effective attenuation length that depends on angle and thickness. At $35^\circ$ it is 3.48 nm for the example film and 3.44 nm for a 5 nm film. At $70^\circ$ it is 3.57 and 3.82 nm, so a single constant serves less well at grazing emission. These values belong to isotropic deflections, whereas real elastic scattering is peaked forward. The effective length can depend on the scattering law as well as on the transport length, so these numbers illustrate the effect and are not reference values for real films.

Solved for the reading $R=0.75$, this model gives 1.73 nm, against 1.69 nm with the constant 3.4 nm. Inserting the inelastic length 3.8 nm into the formula would give 1.89 nm, 9% above the transport result. The $\lambda$ in the boxed formula should therefore be an effective attenuation length.

## 8. Small corrections and the real measurement

X-rays weaken with depth as $e^{-z/B}$. Exponents add, so the formula returns $d(1+\ell/B)$ if the references share the geometry. For a rough absorption length of 4000 nm and incidence at $50^\circ$ from the normal, $B=4000\cos50^\circ$ nm and the shift is $+0.002$ nm. Refraction at the surface bends electrons away from the normal as they leave, so the internal path is steeper than the measured angle suggests. With a rough inner potential of 15 eV the formula falls short by 0.004 nm. For a fixed illuminated area, averaging the signals over an acceptance cone of half-angle $10^\circ$ shifts the result by $+0.011$ nm.

The example lies in the range of thin gate oxides, roughly 1 to 3 nm, and its parameters are rough typical values. Real samples break the sharp-interface assumption. If $R_0$ is known independently, counting a monolayer of suboxide as oxide or leaving it out changes the result by roughly 0.16 nm. Because a real layer also attenuates the substrate signal, the counted result lies about 0.24 to 0.31 nm above the thickness of the SiO$_2$ alone, for a layer that attenuates like silicon or like oxide. The crystal also diffracts the substrate electrons, an effect not computed here. By the sensitivity of section 4, a 10% change of the substrate signal that is absent from the reference would move $d$ by about 0.13 nm. If $\lambda$ and $R_0$ are each uncertain by 10% as well, the three independent errors combine to about 0.25 nm, so the absolute thickness is 1.7 nm give or take a few tenths of a nanometre. Between similar films measured in one fixed geometry, errors in $\lambda$ and $R_0$ are shared, and thickness ratios are better determined: a constant $\lambda$ drops out of them, and $R_0$ drops out in the thin-film limit. The numerical output lists the inputs and the individual shifts.

## Computed values

```
Input lam in oxide 3.4 nm, in silicon 2.9 nm
Input R 0.75, R0 0.9, angle 35 deg
Largest relative error of formula in slice test 1.5e-04
cos(theta) 0.8192, lam*cos(theta) 2.7851 nm
R/R0 0.8333, ln(1+R/R0) 0.6061
Oxide thickness 1.688 nm = 16.88 angstrom
Thin-film linear estimate 2.321 nm
Substrate signal surviving 0.5455
Sensitivity dd/dlnR 1.266 nm; 5% in R gives 0.063 nm
10% in lam gives 0.169 nm
d 1 nm: R 0.389, substrate fraction 0.6983
d 2 nm: R 0.945, substrate fraction 0.4877
d 4 nm: R 2.884, substrate fraction 0.2378
d 8 nm: R 15.012, substrate fraction 0.0566
Si density: silicon 49.94, oxide 22.05 per nm^3
R0 from densities and lam, equal yields 0.518
Yield ratio needed for input R0 1.74
Thickness with that density R0 2.494 nm
Photon energy 1486.6 eV; binding energies Si 99.5, oxide 103.5, O 1s 533.0 eV
Kinetic energies: Si 1387.1, oxide 1383.1, O 1s 953.6 eV; power 0.75
O 1s attenuation length 2.567 nm
O 1s/Si 2p, true 1.7 nm: formula with O 1s length 1.479 nm, with Si 2p length 1.960 nm
Shifts below are formula minus true thickness:
Unequal Si 2p lengths, eps 0.217%: -0.0017 nm
Thickness spread 0.2 nm rms: -0.0072 nm
Acceptance half-angle 10 deg: 0.0109 nm
Refraction, inner potential 15 eV: -0.0044 nm
X-ray absorption, length 4000 nm, incidence 50 deg: 0.0018 nm
Suboxide monolayer 6.78 per nm^2, as oxide 0.307 nm
Counting it as oxide raises the result by 0.163 nm
Elastic: inelastic length 3.8 nm, transport length 25.0 nm, albedo 0.132
Thickness from transport solution 1.725 nm
Formula with inelastic length instead 1.887 nm
Effective length at 35 deg: 3.475 nm (example film), 3.442 nm (5 nm film)
Effective length at 70 deg: 3.569 nm (example film), 3.816 nm (5 nm film)
```
